\section*{Circular transmission-line resistance and its reduction to the linear transfer-length law}

\section{Form of the answer from scaling and symmetry}

A thin conducting film carries a disc contact of radius $a$ and a concentric contact that begins at $b=a+s$. The film between them has sheet resistance $R_s$. Ohm's law in a sheet contains no length, so the resistance of the bare annulus can depend on its radii through $b/a$ alone:
\begin{equation}
R_{\rm gap}=R_sF(b/a).
\end{equation}
By rotational symmetry every concentric circle is an equipotential of the film. An annulus may therefore be cut at an intermediate radius into two resistors in series, which requires $F(xy)=F(x)+F(y)$. The continuous solution is $F(x)=C\ln x$. A narrow annulus is a strip of length $s$ and width $2\pi a$, so $F(1+s/a)\to s/(2\pi a)$ and $C=1/(2\pi)$.

Under the metal a second quantity enters, the specific contact resistivity $\rho$ (resistance times area). With the sheet resistance $R_k$ of the film beneath the metal it forms one length,
\begin{equation}
L=\sqrt{\rho/R_k},
\end{equation}
the transfer length. The disc contact must contribute $R_k$ times a function of $a/L$, and a wide outer contact $R_k$ times a function of $b/L$. The logarithm thus belongs to the gap; the contacts need their own calculation.

The assumptions are equipotential metal, an ohmic interface, a uniform isotropic film much thinner than $L$, and steady axisymmetric current. Practical units are used throughout.

\section{Current transfer under the metal}

Let $V(r)$ be the film potential and $I(r)$ the total outward current in the film. Ohm's law under the metal is
\begin{equation}
I(r)=-\frac{2\pi r}{R_k}\frac{dV}{dr}.
\end{equation}
Let $u=V-V_{\rm metal}$. The current density entering the film from the metal is $-u/\rho$. Charge balance in a ring of area $2\pi r\,dr$ gives
\begin{equation}
\frac{dI}{dr}=-\frac{2\pi r\,u}{\rho}.
\end{equation}
Since the metal potential is constant, $V'=u'$. Inserting Ohm's law and cancelling $-2\pi$,
\begin{equation}
\frac1r\frac{d}{dr}\left(r\frac{du}{dr}\right)=\frac{R_k}{\rho}u=\frac{u}{L^2}.
\label{bessel}
\end{equation}
With $x=r/L$ this is $u''+u'/x=u$, the modified Bessel equation of order zero. Its solution regular at the origin is $I_0(x)$, and the one decaying at infinity is $K_0(x)$. The first-order functions are their derivatives, $I_1=I_0'$ and $K_1=-K_0'$.

\subsection{Disc contact}

Regularity at the centre selects $u=A I_0(r/L)$. The current leaving the disc region is
\begin{equation}
I=I(a)=-\frac{2\pi a}{R_kL}A I_1(a/L).
\end{equation}
For $I>0$, $A$ is negative: the metal lies above the film, as it must when it feeds current into it. The disc resistance is the voltage from metal to film edge divided by $I$:
\begin{equation}
R_d=\frac{-u(a)}{I}=\frac{R_kL}{2\pi a}\frac{I_0(a/L)}{I_1(a/L)}.
\end{equation}

\subsection{Outer contact}

For a contact much wider than $L$, $u=BK_0(r/L)$ and $u'=-(B/L)K_1(r/L)$. The current entering at $b$ is $I=2\pi bBK_1(b/L)/(R_kL)$, so
\begin{equation}
R_o=\frac{u(b)}{I}=\frac{R_kL}{2\pi b}\frac{K_0(b/L)}{K_1(b/L)}.
\end{equation}
The same current $I$ crosses the gap, and the three voltages add:
\begin{align}
R={}&\frac{R_s}{2\pi}\ln\frac ba\nonumber\\
&+\frac{R_kL}{2\pi}\left[\frac{I_0(a/L)}{aI_1(a/L)}+\frac{K_0(b/L)}{bK_1(b/L)}\right].
\label{full}
\end{align}

If metal and film both end at $c$, no film current may cross $r=c$. The combination
\begin{equation}
u=B\left[K_0(r/L)I_1(c/L)+I_0(r/L)K_1(c/L)\right]
\end{equation}
has $u'(c)=0$, because its derivative is proportional to $-K_1(r/L)I_1(c/L)+I_1(r/L)K_1(c/L)$. Dividing $u(b)$ by the current as before replaces $K_0/K_1$ in \eqref{full} by
\begin{equation}
\frac{K_0(b/L)I_1(c/L)+I_0(b/L)K_1(c/L)}{K_1(b/L)I_1(c/L)-I_1(b/L)K_1(c/L)}.
\label{ring}
\end{equation}
For $b\gg L$ and $c-b\ll b$ the term $u'/r$ in \eqref{bessel} is negligible. Then $u\propto\cosh[(c-r)/L]$, and \eqref{ring} becomes $\coth[(c-b)/L]$. In this limit the excess over an unbounded contact is below 1\% when $c-b>\tfrac12L\ln201\simeq2.65L$.

Equation \eqref{full} with the ring factor \eqref{ring} was compared with a resistor ladder built from local Ohm's law and charge balance. For $a=2$, $b=3$, $c=4$, $R_s=1$, $R_k=1.7$, $\rho=1.2$ in consistent arbitrary units and cells of length 0.002, the relative difference was $6.1\times10^{-7}$.

\section{Small and large contacts}

\subsection{Disc smaller than the transfer length}

Substituting a power series in $u''+u'/x=u$ gives $I_0=1+x^2/4+\dots$ and, after one more term and differentiation, $I_1=x/2+x^3/16+\dots$. Hence
\begin{equation}
\frac{I_0}{I_1}=\frac2x\,\frac{1+x^2/4}{1+x^2/8}+\dots=\frac2x+\frac x4+\dots,
\end{equation}
and, with $R_kL^2=\rho$,
\begin{equation}
R_d=\frac{\rho}{\pi a^2}+\frac{R_k}{8\pi}+\dots\qquad(a\ll L).
\end{equation}
The first term is uniform conduction through the whole disc. The second is the resistance of collecting that current in the film. No edge strip of width $L$ exists here, so the linear law of straight contacts, with a contact term proportional to $R_kL$, does not apply, however narrow the gap.

\subsection{Contacts larger than the transfer length}

Let $w=I_0/I_1$. The Bessel equation gives $I_1'=I_0-I_1/x$, so
\begin{equation}
w'=1-w\left(w-\frac1x\right)=1-w^2+\frac wx.
\end{equation}
At large $x$ the Bessel equation approaches $u''=u$, whose growing solution has $w\to1$. Insert $w=1+q_1/x+q_2/x^2+\dots$. The coefficients of $1/x$ and $1/x^2$ give
\begin{align}
0&=-2q_1+1, & q_1&=\tfrac12,\\
-q_1&=-(2q_2+q_1^2)+q_1, & q_2&=\tfrac38.
\end{align}
For $v=K_0/K_1$, the relation $K_1'=-K_0-K_1/x$ gives $v'=-1+v^2+v/x$. This is the equation for $w$ with $x$ replaced by $-x$. Therefore
\begin{equation}
\frac{I_0}{I_1}=1+\frac1{2x}+\frac3{8x^2}+\dots,\quad
\frac{K_0}{K_1}=1-\frac1{2x}+\frac3{8x^2}-\dots
\label{series}
\end{equation}
The signs have a geometrical meaning. Going inward from the disc edge, the circumference shrinks, so a strip of given width offers less contact area than a straight one and the resistance is higher. Going outward from the edge of the outer contact, the circumference grows and the resistance is lower. Keeping the leading 1 in both ratios gives the logarithmic working formula
\begin{equation}
R\simeq\frac1{2\pi}\left[R_s\ln\frac ba+R_kL\left(\frac1a+\frac1b\right)\right],\quad a\gg L.
\label{working}
\end{equation}
It places no restriction on $s/a$. For a wide gap, doubling $b$ adds $R_s\ln2/(2\pi)$ to the gap term, while the outer contact term falls as $1/b$.

\section{Reduction to the linear law}

For straight contacts of width $W$, \eqref{bessel} is replaced by $u''=u/L^2$. With $u\propto e^{-x/L}$ under a long contact, the edge current is $Wu(0)/(R_kL)$, so each contact contributes $R_kL/W$ and
\begin{equation}
R_{\rm lin}=\frac{R_ss+2R_kL}{W}.
\end{equation}
To find the equivalent $W$ for circles, write $a=m-s/2$ and $b=m+s/2$, where $m=(a+b)/2$ is the mean gap radius. For $s\ll m$,
\begin{align}
\ln\frac ba&=\ln\frac{1+s/2m}{1-s/2m}=\frac sm+\frac{s^3}{12m^3}+\dots,\\
\frac1a+\frac1b&=\frac{2m}{m^2-s^2/4}=\frac2m+\frac{s^2}{2m^3}+\dots,\\
\frac1{a^2}-\frac1{b^2}&=\frac{2ms}{(m^2-s^2/4)^2}=\frac{2s}{m^3}+\dots,\\
\frac1{a^3}+\frac1{b^3}&=\frac2{m^3}+\dots.
\end{align}
By \eqref{series}, the last three enter the bracket of \eqref{full}, taken with its factor $L$, with weights $L$, $L^2/2$ and $3L^3/8$. Collecting powers of $m$,
\begin{align}
2\pi mR={}&R_ss+2R_kL\nonumber\\
&+\frac1{m^2}\Big[\frac{R_ss^3}{12}+R_k\Big(\frac{s^2L}{2}+sL^2+\frac{3L^3}{4}\Big)\Big]\nonumber\\
&+O(m^{-4}).
\label{expansion}
\end{align}
Thus $W=2\pi m$, under two conditions: $s\ll m$ and $L\ll m$. A narrow gap alone is not enough.

The absence of a $1/m$ correction follows from a formal symmetry of the series. Replace $a$ by $-b$ and $b$ by $-a$. This keeps $s$ and reverses $m$. The logarithm changes sign, and by the $x\to-x$ relation the two contact series exchange roles with a change of sign. The expansion of $R$ is therefore odd in $m$, and that of $mR$ is even.

Using the disc circumference instead loses this cancellation. Since $a/m=(1+s/2a)^{-1}\simeq1-s/(2a)$,
\begin{equation}
2\pi aR=R_ss+2R_kL-\frac{R_ss^2/2+R_ksL}{a}+O(a^{-2}).
\label{nominal}
\end{equation}

\subsection{Predicting $R$ and extracting $L$ are different tasks}

Take $R_k=R_s$. For predicting $R$, the corrections must be small against $s+2L$. For finding $L$ from the remainder $2\pi mR/R_s-s$, they must be small against $2L$. When $s\gg L$, the leading conditions become
\begin{equation}
\frac{s^3}{12m^2}\ll2L\quad(W=2\pi m),\qquad
\frac{s^2}{2a}\ll2L\quad(W=2\pi a).
\label{criteria}
\end{equation}
A better contact has a smaller $L$ and so demands a larger circle or a smaller gap.

A line fitted to several gaps absorbs part of the correction in its slope, so \eqref{criteria} is a guide to the size of the error and not the error of the fit. The sign does follow from curvature. The gap part of $2\pi aR/R_s$ is $a\ln(1+s/a)$, which is concave in $s$. A fitted line over gaps away from zero then tends to be too flat with too high an intercept. The gap part of $2\pi mR/R_s$ is $(a+s/2)\ln(1+s/a)$, with second derivative $s/[2(a+s)^2]>0$, and the bias is reversed.

\subsection{A single correction factor}

One may multiply the whole linear law of width $2\pi a$ by $(a/s)\ln(b/a)$. This restores the gap term, but makes the contact term $2R_kL\ln(b/a)/(2\pi s)$. The ratio of the contact term in \eqref{working} to this one is
\begin{equation}
\frac{s(1/a+1/b)}{2\ln(b/a)}\simeq\frac{1+s^2/4m^2}{1+s^2/12m^2}\simeq1+\frac{s^2}{6m^2}.
\end{equation}
Half the numerator on the left is the trapezoid estimate of $\int_a^b dr/r$, which is too large because $1/r$ is convex. The factor therefore understates the contact term slightly.

\section{Implementation}

For $a\gg L$, \eqref{working} is linear in the unknowns $R_s$ and $P=R_kL$. Fit
\begin{equation}
R_j=R_s\frac{\ln(b_j/a)}{2\pi}+P\,\frac{1/a+1/b_j}{2\pi}
\label{fit}
\end{equation}
by least squares over the gaps $s_j$. If $R_k=R_s$, then $L=P/R_s$ and $\rho=P^2/R_s$. Without that equality the data give $P=\sqrt{R_k\rho}$, and $R_k$ must be found separately. The apparent value $P^2/R_s$ equals $\rho R_k/R_s$. For example, $R_k=R_s/2$ would make the inferred $\rho$ half its true value.

If $L/(2a)$ is not negligible, fit \eqref{full} itself. Evaluate the ratios with the scaled functions $e^{-x}I_n(x)$ and $e^xK_n(x)$; the exponentials cancel and large arguments do not overflow. In \eqref{ring}, the same scaling leaves a factor $e^{-2(c-b)/L}$ on the second term of numerator and denominator.

\section{Example: a tellurium film on oxide}

Consider a p-type polycrystalline tellurium film 10 nm thick on SiO$_2$, with hole density $10^{18}$ cm$^{-3}$, mobility 50 cm$^2$/Vs and $\rho=10^{-4}$ $\Omega$cm$^2$. Take $R_k=R_s$. The sheet density is $10^{18}\times10^{-6}=10^{12}$ cm$^{-2}$, so
\begin{align}
R_s&=\frac1{(1.602\times10^{-19})(10^{12})(50)}\ \Omega=124.8\ {\rm k}\Omega,\\
L&=\sqrt{\frac{10^{-4}}{1.248\times10^5}}\ {\rm cm}=0.283\ \mu{\rm m}.
\end{align}
The disc radius is held at $a=50$ $\mu$m, so $a/L=177$ and the Bessel ratios are close to one: 1.0028 for the disc and 0.9974 for the outer contact at $s=5$ $\mu$m. For this gap $R_s/2\pi=19.87$ k$\Omega$ and
\begin{align}
R_{\rm gap}&=19.87\ {\rm k}\Omega\times\ln1.1=1894\ \Omega,\\
R_d&=19.87\ {\rm k}\Omega\times\frac{0.283}{50}\times1.0028=113\ \Omega,\\
R_o&=19.87\ {\rm k}\Omega\times\frac{0.283}{55}\times0.9974=102\ \Omega.
\end{align}
The total, summed before rounding, is 2108 $\Omega$. A ladder calculation with 0.01 $\mu$m cells and an outer ring 10 $\mu$m wide gives 2108.4 $\Omega$, against 2108.3 $\Omega$ from \eqref{full}.

At $s=25$ $\mu$m the full result is 8243 $\Omega$. The linear law gives 10159 $\Omega$ with $W=2\pi a$, an error of $+23$\% relative to the full result, and 8127 $\Omega$ with $W=2\pi m$, an error of $-1.4$\%. The second error looks harmless, but by \eqref{expansion} it corresponds to a length
\begin{equation}
\frac{25^3/12+25^2(0.283)/2+\dots}{62.5^2}\ \mu{\rm m}\simeq0.36\ \mu{\rm m},
\end{equation}
which is more than half of $2L=0.566$ $\mu$m.

Noise-free resistances from \eqref{full} at gaps of 5, 10, 15, 20 and 25 $\mu$m were then fitted in four ways:
\begin{center}
\begin{tabular}{lcc}
Method & $R_s$ (k$\Omega$) & $L$ ($\mu$m)\\
Line, $W=2\pi a$ & 96.3 & 1.140\\
Line, $W=2\pi m$ & 127.1 & 0.216\\
Single factor & 124.9 & 0.281\\
Equation \eqref{fit} & 124.8 & 0.283
\end{tabular}
\end{center}
The disc circumference gives four times the true $L$, hence a $\rho=R_sL^2$ about 12 times too large. The mean circumference gives an $L$ 24\% too small. Both signs agree with the curvature argument. The single factor is low by 0.7\%. The part of the contact term that it misses grows as $s^2$, so the corrected data are convex in $s$ and the fitted line has too low an intercept, although each gap taken alone with $R_s$ known would give too large an $L$.

For the same $L$ and $s=25$ $\mu$m, the correction falls to 10\% of $2L$ at $m=157$ $\mu$m with $W=2\pi m$, but at $a=5.6$ mm with $W=2\pi a$. The contrast shows the value of removing the first-order term.

\subsection{Effects outside the model}

The density, mobility and $\rho$ are rough values for thin tellurium; contact resistivity in particular varies strongly with metal and interface. The product $R_sL\simeq35$ k$\Omega\,\mu$m describes a rather poor transistor contact. The extracted $L$ is sensitive to errors in the gap width. If every true gap is 0.1 $\mu$m narrower than the nominal gap used in \eqref{fit}, the fitted $L$ is 0.234 $\mu$m, 17\% low: in the linear limit the error is subtracted directly from $2L$. The choice $R_k=R_s$ also limits the kind of contact described. With the free-electron Richardson constant, a purely thermionic contact of this $\rho$ would have a 0.275 eV barrier. At this hole density, and for a relative permittivity of at least 20, its depletion width would be about 20 nm or more, so the 10 nm film under the metal would lose nearly all its holes and $R_k$ would far exceed $R_s$. The example therefore assumes a contact that does not deplete the film.

Tellurium conducts differently along and across its chains. Random grains much smaller than both the gap and $L$ average this out in the plane. For a fully aligned film with an assumed conductivity ratio of 2, a variational solution gives gap resistances of 0.943 ($s=5$ $\mu$m) and 0.946 ($s=25$ $\mu$m) times those of an isotropic film with the geometric-mean conductivity. In a narrow gap the field is radial, and the angular average of $\sigma_x\cos^2\theta+\sigma_y\sin^2\theta$ is $(\sigma_x+\sigma_y)/2$; the ratio is then $\sqrt2/1.5=0.943$. Most of the change rescales $R_s$. The remaining variation of 0.0027 with gap width lowers the contact term $P$ fitted by \eqref{fit} to the five gaps by about 4\%, if the contact terms themselves are kept isotropic. The effect of alignment on the contact terms was not calculated.

At a bias of 50 mV and $s=5$ $\mu$m, the current is 23.7 $\mu$A and the disc contact drops 2.7 mV. For an interface current proportional to $e^{y}-1$, with $y$ the drop divided by the thermal voltage of 25.9 mV, the local ratio of voltage to current changes by the factor $y/(e^y-1)\simeq1-y/2$. The drop decays under the metal, however, so the whole contact changes less. For $a\gg L$, integrating $L^2y''=e^y-1$ once gives an edge current proportional to $\sqrt{2(e^y-1-y)}\simeq y(1+y/6)$, with $y$ taken at the edge. The contact resistance therefore changes by the factor $1-y/6$, here by 1.7\%. Two contacts of the same kind carry current in opposite senses, so their first-order changes have opposite signs: the forward-biased contact falls in resistance and the reverse-biased one rises. Each change is the contact resistance times $y/6$, and $y$ is itself proportional to that resistance, so the two changes stand in the ratio $a^2/b^2$. A fraction of about $1-a^2/b^2$ of the disc change survives, roughly one sixth at $s=5$ $\mu$m but more than half at $s=25$ $\mu$m, where the smaller current has reduced the disc change itself to about 0.4\%.

The remaining effects are small for these numbers:
\begin{itemize}
\item With the substrate at the potential of one contact and 90 nm of oxide, half the bias acting on the oxide capacitance changes the hole density by 0.6\%.
\item Vertical current falls linearly to zero through the film thickness $t$, which adds $R_st^2/3$ to $\rho$, or 0.04\%.
\item Disc metal of 1 $\Omega$ per square, probed at a radius of 5 $\mu$m, adds 0.17\% of the contact resistance.
\item Heat flow through the oxide raises the film at the disc edge above the substrate surface by less than $10^{-4}$ K.
\end{itemize}
The numerical output lists the values at all five gaps.

\section*{Table of computed values}
\begin{verbatim}
ladder vs formula, finite ring, relative deviation: 6.1e-07
input hole density: 1.0e+18 cm^-3
input film thickness: 10 nm
input hole mobility: 50 cm2/Vs
input contact resistivity: 1.0e-04 ohm cm2
input disc radius a: 50 um
sheet hole density: 1.00e+12 cm^-2
sheet resistance: 124.83 kohm per square
transfer length L: 0.2830 um; 2L: 0.5661 um
a/L: 176.7
I0/I1 at a/L: 1.00284
K0/K1 at b/L, 5 um gap: 0.99744
gap part of R, 5 um gap: 1893.6 ohm
disc contact part: 112.78 ohm
outer contact part, 5 um gap: 101.98 ohm
ladder R, 5 um gap: 2108.4 ohm
gap um | R full | linear 2 pi a | linear 2 pi m (ohm)
   5 | 2108.3 | 2211.7 | 2106.3
  10 | 3828.5 | 4198.4 | 3816.7
  15 | 5411.6 | 6185.1 | 5378.4
  20 | 6877.8 | 8171.9 | 6809.9
  25 | 8243.1 | 10158.6 | 8126.9
error of R at 25 um, width 2 pi a: 23.24 %
error of R at 25 um, width 2 pi m: -1.41 %
fit, width 2 pi a: Rs 96.25 kohm/sq, L 1.1395 um
fit, width 2 pi m: Rs 127.06 kohm/sq, L 0.2157 um
fit, common log factor: Rs 124.93 kohm/sq, L 0.2810 um
fit, logarithmic formula: Rs 124.83 kohm/sq, L 0.2831 um
m for 10 % shift of 2L, 25 um gap, width 2 pi m: 157 um
a for 10 % shift of 2L, 25 um gap, width 2 pi a: 5646 um
gaps all 0.1 um too narrow: fitted L 0.2336 um
aligned film, conductivity ratio 2, gap R / isotropic R:
  5 um gap 0.9430, 25 um gap 0.9457
test bias: 50 mV; temperature: 300 K
current, 5 um gap: 23.72 uA
disc contact voltage: 2.67 mV
thermal voltage: 25.85 mV
exponential contact, change of chord resistance: 5.1 %
input SiO2: 90 nm, eps 3.9, 1.4 W/(m K)
substrate gating, change of hole density: 0.60 %
thermionic barrier equivalent to rho: 0.275 eV
L at 310 K, thermionic, mobility as T^-1.5: 0.2288 um
vertical spreading, relative change of rho: 0.042 %
input metal: 1 ohm/sq, probe radius 5 um
metal resistance / contact resistance: 0.17 %
self-heating across oxide: 4.6e-05 K
\end{verbatim}
